# Topological Freedom of Silica and Silicon Nitride and Their Amorphization

## Problem

Ion implantation displaces atoms along the track of each ion. Whether the damage remains as an amorphous region depends partly on whether the building blocks of the crystal can be joined in a disordered way without being deformed.

Silica and silicon nitride are both built of silicon-centred tetrahedra that share corners. In silica the corners are oxygen atoms, each belonging to $C=2$ tetrahedra. In silicon nitride they are nitrogen atoms, each belonging to $C=3$. Treat the tetrahedra as rigid and the joints at the corners as free hinges. The topological freedom $f$ is the number of degrees of freedom minus the number of rigidity constraints, per corner (vertex), in a large network.

1. Derive $f$ as a function of $C$ and evaluate it for the two materials.
2. Repeat the count with bonds and bond angles. What changes if the angle at oxygen is also rigid? What is $f$ for a network with both kinds of corner?
3. Relate $f$ to the floppy modes and the states of self-stress of a network. Can a crystal exist when $f<0$?
4. Replace rigid edges by equal springs of stiffness $k$. Disorder asks each edge to change its length by an independent random amount of zero mean and variance $\sigma^2$. Find the mean energy that relaxation cannot remove.
5. Evaluate this energy for silicon nitride with a bulk modulus of roughly 250 GPa, lattice parameters of roughly $a=0.76$ nm and $c=0.29$ nm, and a chosen misfit $\sigma=0.015$ nm. Compare it with the thermal energy at 300 K.
6. What do the results say about ease of amorphization, and where does the argument fail? Use germanium as a test case.

## Solution

### 1. The count for rigid tetrahedra

Consider a rigid body whose $V$ vertices span $\delta$ dimensions. Within that space the vertices have $\delta V$ coordinates. Rigid motions, $\delta$ translations and $\delta(\delta-1)/2$ rotations, leave all distances unchanged. Their number is

$$
\delta+\frac{\delta(\delta-1)}{2}=\frac{\delta(\delta+1)}{2}.
$$

The remaining coordinates describe shape, and rigidity fixes each of them. The number of constraints per body is therefore

$$
n_c=\delta V-\frac{\delta(\delta+1)}{2}.
$$

For a tetrahedron $\delta=3$ and $V=4$, so $n_c=12-6=6$. These are the six edge lengths. (A flat body with more than $\delta+1$ vertices would need further constraints to keep it flat in three dimensions; a tetrahedron raises no such question.)

Divide the constraints of each body equally among its vertices. A vertex receives $n_c/V$ from each of the $C$ bodies that meet there, and it has $d$ coordinates in $d$ dimensions. Hence the Gupta–Cooper count is

$$
f=d-C\left[\delta-\frac{\delta(\delta+1)}{2V}\right].
$$

With $d=\delta=3$ and $V=4$ the bracket is $3-12/8=3/2$, and

$$
f=3-\frac{3C}{2}.
$$

A simple limit confirms the bookkeeping. For $C=1$ the tetrahedra are separate, and $f=3/2$. Four vertices then carry $4\times 3/2=6$ freedoms, the six rigid motions of one body.

The sharing number also fixes the composition. If there are $M$ tetrahedra and $N_v$ vertices, counting the corners in two ways gives $4M=CN_v$, so there are $4/C$ vertices per silicon atom. This is 2 for $C=2$, giving SiO$_2$, and $4/3$ for $C=3$, giving Si$_3$N$_4$. The results are

$$
f_{\mathrm{SiO_2}}=3-3=0,\qquad
f_{\mathrm{Si_3N_4}}=3-\frac92=-\frac32 .
$$

Silica has as many constraints as degrees of freedom. Silicon nitride has an excess of one and a half constraints per nitrogen atom.

### 2. The count with bonds and angles

The silicon atoms were left out above. To include them, let each silicon atom hold its four bond lengths and the angles between its bonds. Four bond directions need eight angular coordinates. Three combinations of these only rotate the whole unit, so five independent angles remain, although six pairs of bonds can be formed.

One formula unit of SiO$_2$ has three atoms, hence nine coordinates. Its silicon atom contributes $4+5=9$ constraints. With two oxygen atoms per unit,

$$
f_{\mathrm{SiO_2}}=\frac{9-9}{2}=0 .
$$

One unit of Si$_3$N$_4$ has seven atoms and 21 coordinates. Its three silicon atoms contribute $3\times9=27$ constraints, and it has four nitrogen atoms:

$$
f_{\mathrm{Si_3N_4}}=\frac{21-27}{4}=-\frac32 .
$$

The two methods agree because placing an atom inside a rigid tetrahedron adds three coordinates and three constraints.

This form of the count exposes an assumption. The angle Si–O–Si was left free. If it were rigid, each oxygen atom would bring one more constraint, and silica would have $f=-1$. The value zero thus rests on a soft oxygen angle as well as on stiff tetrahedra.

Now let a fraction $x$ of the corners be nitrogen and the rest oxygen, with every silicon atom still at the centre of a tetrahedron. The average sharing number is $\bar C=2(1-x)+3x=2+x$. Since $f$ is linear in $C$,

$$
f(x)=3-\frac32(2+x)=-\frac32x .
$$

In this ideal oxynitride each nitrogen corner contributes the same excess. The count interpolates linearly between the two materials; it doesn't follow that a critical implantation dose would do so.

### 3. Floppy modes, self-stress and the crystal

Let $\mathbf u_i$ be a small displacement of vertex $i$, and $\hat{\mathbf r}_{ij}$ the unit vector from $i$ to $j$. To first order the edge between them changes its length by

$$
\Delta\ell_{ij}=\hat{\mathbf r}_{ij}\cdot(\mathbf u_j-\mathbf u_i).
$$

Collecting all edges gives $\Delta\boldsymbol\ell=R\mathbf u$, where the rigidity matrix $R$ has one row per edge and $3N_v$ columns. The number of edges is

$$
E=6M=6\,\frac{CN_v}{4}=\frac{3C}{2}N_v .
$$

Let $Z$ be the number of independent displacements with $R\mathbf u=0$. These zero modes change no edge length to first order. Let $S$ be the number of independent sets of edge tensions $\mathbf t$ with $R^{\mathsf T}\mathbf t=0$. Such tensions balance at every vertex and are called states of self-stress. The rank of $R$ equals both $3N_v-Z$ and $E-S$. Equating the two gives

$$
Z-S=3N_v-E=fN_v .
$$

So $f$ is a difference. The value $f=0$ doesn't mean that there are no floppy modes, and $f<0$ doesn't exclude them.

Periodic networks with a fixed cell and 128 vertices show this. For silica with the connectivity and symmetry of ideal cristobalite, $E=384=3N_v$, and the singular values of $R$ give $Z=S=48$. Symmetry makes some constraints redundant, and each redundancy releases a zero mode.

The network was then rewired by 10 exchanges of corners between neighbouring tetrahedra. Each exchange preserved $C$ and allowed two tetrahedra to share at most one corner. With the vertices also shifted at random, the result was $Z=S=3$. The shifts alone, with the original connectivity, already give these numbers, because they break the symmetry that made constraints redundant. The three zero modes are the uniform translations. A network whose only zero modes are these translations is called generic below.

For beta silicon nitride $E=576$, so $Z-S=384-576=-192$. The crystal has $Z=3$ and $S=195$, and so does a network rewired by 16 exchanges.

How can the crystal accommodate perfect tetrahedra in spite of this excess? Symmetry reduces the number of distinct conditions. In beta silicon nitride a mirror plane passes through each silicon atom and two of its nitrogen neighbours, and it exchanges the other two neighbours. The six edges therefore have at most four different lengths: one edge in the plane, one perpendicular to it, and two pairs of equal edges. All tetrahedra are equivalent. The structure has four adjustable quantities that affect these edges, namely $a$, $c$ and the two free coordinates of one nitrogen site; the other nitrogen site is fixed by symmetry. Four lengths can then be matched with four parameters.

Equality of these numbers doesn't by itself guarantee a solution, but relaxation of the crystal with a free cell found one: the rms deviation from equal edges, relative to the mean edge, was 0.000 % to the digits given. A negative $f$ therefore does not forbid the crystal. The difficulty arises when disorder removes the symmetry and the conditions become separate.

The same relaxation was applied to the rewired networks, with all edges asked to take the mean crystal length. A free cell adds six strain variables, while three translations are of no use, so there are $384+6-3=387$ useful variables. Silica has 384 conditions and nitride 576. The better of two random starts gave an rms edge strain of 0.000 % for silica and 8.2 % for nitride. The nitride value is an upper bound on the lowest strain of that particular network, since another start might do better.

The silica result shows that the edge conditions of this disordered connectivity can all be met at once. It doesn't show a realistic glass. Repulsion between atoms of different tetrahedra was absent and the cell was free. In relaxations of this kind the cell shrinks to between a fifth and a third of its volume, and nothing prevents tetrahedra from passing through one another. With the cell held at its starting volume, relaxation of such networks stopped at rms strains of 12 to 14 % for silica and 15 to 16 % for nitride (upper bounds), so the sharp contrast depends on the freedom to shrink. The two strains therefore illustrate the constraint counts and do not describe structures at the density of the real materials.

### 4. The energy of frustrated disorder

Let $\mathbf e$ contain the length changes demanded by disorder. After the vertices move by $\mathbf u$, the remaining misfit is $\mathbf e-R\mathbf u$. For equal springs the energy is

$$
W(\mathbf u)=\frac k2\,|\mathbf e-R\mathbf u|^2 .
$$

At the minimum its derivative with respect to $\mathbf u$ vanishes:

$$
-kR^{\mathsf T}(\mathbf e-R\mathbf u)=0 .
$$

The remaining misfit is thus a vector in the space of self-stresses. The part removed, $R\mathbf u$, is perpendicular to that space, because $\mathbf t\cdot R\mathbf u=(R^{\mathsf T}\mathbf t)\cdot\mathbf u=0$ for every self-stress $\mathbf t$. If $P$ is the orthogonal projector onto the self-stresses, the remaining misfit is $P\mathbf e$. Since $P^{\mathsf T}P=P$,

$$
W_{\min}=\frac k2\,\mathbf e^{\mathsf T}P\mathbf e .
$$

Independent misfits satisfy $\langle e_\alpha e_\beta\rangle=\sigma^2\delta_{\alpha\beta}$. The average is therefore

$$
\langle W_{\min}\rangle=\frac k2\sum_{\alpha\beta}P_{\alpha\beta}\langle e_\alpha e_\beta\rangle
=\frac{k\sigma^2}{2}\operatorname{tr}P
=\frac{k\sigma^2}{2}S .
$$

The trace of a projector is the dimension of its space, here $S$. Each state of self-stress stores on average $k\sigma^2/2$.

For a generic periodic network with $f\le0$, $Z=3$ and $S=3-fN_v$. The energy per vertex is

$$
\frac{\langle W_{\min}\rangle}{N_v}=\frac{k\sigma^2}{2}\left(-f+\frac3{N_v}\right)
\longrightarrow -\frac{f k\sigma^2}{2}
$$

in a large network. This vanishes for silica and equals $3k\sigma^2/4$ per nitrogen atom for silicon nitride.

For the rewired networks with 128 vertices, the formula predicts a remaining squared misfit per vertex of $(3/128)\,\sigma^2=0.023\,\sigma^2$ for silica and $(195/128)\,\sigma^2=1.523\,\sigma^2$ for nitride. Direct least-squares relaxation, averaged over 300 random misfits, gave $0.024\,\sigma^2$ and $1.518\,\sigma^2$.

Before relaxation the mean energy is $k\sigma^2E/2$, or $9k\sigma^2/4$ per nitrogen atom. The fraction that cannot be removed is

$$
\frac SE\longrightarrow\frac{3/2}{9/2}=\frac13 .
$$

Nitride relaxes two thirds of the imposed misfit energy and must store the rest.

The vanishing silica energy belongs to linear theory with generic geometry. A mode of $R$ with a small singular value $s$ needs an amplitude proportional to $1/s$ to remove a given misfit. If that amplitude is comparable with the edge length, the linear formula is no longer reliable. In the symmetric cristobalite cell of 128 vertices, moreover, $S=48$ instead of 3, so for the same $k$ and $\sigma$ its mean linear energy is 16 times that of the generic cell. This is a result for a finite cell and not a bulk energy per vertex.

### 5. Numbers for silicon nitride

The stiffness $k$ can be estimated from the bulk modulus $B$. Under a small isotropic strain $\eta$ every edge changes by $\eta L$, where $L$ is its length, and the relative volume change is $3\eta$. Without internal relaxation, equating the elastic and spring energies of a volume $\Omega$ gives

$$
\frac B2(3\eta)^2\Omega=\frac k2E\,\eta^2L^2,
\qquad
k=\frac{9B\Omega}{EL^2}=\frac{2B}{nL^2},
$$

where $n=N_v/\Omega$ and $E=9N_v/2$. The hexagonal cell has volume $(\sqrt3/2)a^2c=0.145$ nm$^3$ and contains eight nitrogen atoms, so $n=55$ nm$^{-3}$. The mean edge is $L=0.283$ nm, and 250 GPa is 1560 eV/nm$^3$. Hence

$$
k\approx\frac{2\times1560}{55\times0.283^2}\ \mathrm{eV/nm^2}
\approx 710\ \mathrm{eV/nm^2}.
$$

The vertices can also move within the strained cell, which lowers the spring energy. A slightly larger $k$ is then needed to reproduce the same $B$. Including this relaxation gives $k=726$ eV/nm$^2$. It is an effective value that assigns all resistance to compression to the tetrahedron edges. It does not reproduce the full elasticity of the crystal: to linear order these springs offer no resistance to shear in the basal plane, whereas the real crystal has a shear modulus of order 100 GPa there. Energies obtained with this $k$ for random distortions are therefore order-of-magnitude estimates.

The chosen misfit is $0.015/0.283=5.3$ % of an edge. The stored energy per nitrogen atom is

$$
w_{\mathrm N}=\frac34(726)(0.015)^2\ \mathrm{eV}=0.12\ \mathrm{eV}.
$$

Four of every seven atoms are nitrogen, so this is $0.12\times4/7=0.07$ eV per atom. At 300 K, $k_{\mathrm B}T=0.026$ eV. The frustration energy is nearly five times $k_{\mathrm B}T$ per nitrogen atom. For the same $k$, linear theory says that the generic silica network would store nothing in the bulk limit. At this $\sigma$, however, linear theory fails for silica: in networks of 128 vertices it asks for rms vertex displacements of 0.7 to 1.1 nm, several times the edge length of 0.26 nm. Nonlinear relaxation in a fixed cell left a squared misfit of 0.2 to $0.3\,\sigma^2$ per oxygen atom, an upper bound from local relaxation. This is ten times the linear value and about a fifth of the nitride value. This comparison isolates connectivity; it does not claim that the two materials have equal stiffness.

Several neglected effects can be sized:

- **Nonlinearity.** For one random misfit of the crystal in a fixed cell, the nonlinear relaxed energy was 1.05 times the linear value. The deviation varies from sample to sample by a few per cent and can have either sign.
- **Unequal springs.** Stiffnesses spread uniformly from 0.5 to 1.5, then scaled to unit mean, gave 0.95 times the energy of equal springs in the rewired network.
- **Correlated misfits.** If all six edges of a tetrahedron demand the same change, with the same variance per edge, the energy in the rewired network falls to 0.55 times the independent value; the factor depends on the network and the cell, from about 0.51 for a more strongly rewired network to 0.61 for the crystal of 128 vertices and 0.58 for a much larger crystal cell. This is the largest of these three corrections, and it would reduce $w_{\mathrm N}$ to about 0.07 eV.
- **Thermal motion.** An isolated classical spring has rms extension $\sqrt{k_{\mathrm B}T/k}=0.006$ nm, which is 40 % of the chosen misfit. The classical value is only a guide: with the reduced mass of two nitrogen atoms $\hbar\omega$ is about $2.5\,k_{\mathrm B}T$, and zero-point motion raises the extension to 0.007 nm, while the constraints of the network lower it again to about 0.006 nm. Thermal motion is not negligible, but it is smaller than the static disorder assumed here.

The energy also varies as $\sigma^2$, so doubling the misfit would quadruple it within the harmonic model.

The rewired nitride network gives a harsher case. Its residual rms strain of 8.2 % is a length of $0.082\times0.283=0.023$ nm. With $9/2$ edges per nitrogen atom, the same springs would store $(9/4)(726)(0.023)^2\approx0.9$ eV per nitrogen atom. Because that network was free to shrink and its tetrahedra to overlap, this figure illustrates the model and is not an estimate for real amorphous silicon nitride. The random-misfit example instead leaves an rms misfit of $0.015/\sqrt3=0.009$ nm, or 3 %. The energy thus depends strongly on the kind of disorder. The value 0.12 eV belongs to the chosen $\sigma$ and is not an amorphization enthalpy.

### 6. Ease of amorphization and the limits of the count

A collision cascade breaks bonds, and the atoms then form a new network as the region cools. In silica the tetrahedra can be joined in a disordered pattern without a bulk excess of constraints. Much of the disorder can be taken up by rotations about the oxygen corners. In silicon nitride, a generic pattern with threefold corners must deform tetrahedra, break some of them or lower the sharing number. Disorder consequently costs more elastic energy, and there is a larger energetic incentive to recover the crystal.

This agrees with the observed trend: silica is readily amorphized by irradiation, whereas crystalline silicon nitride is comparatively resistant. The count supplies one contribution to that difference. It does not determine a critical dose, which also depends on ion mass, dose rate, temperature and the barriers for defect motion. A larger driving force for recovery does not by itself imply a lower barrier.

Nor does $f=-3/2$ forbid amorphous silicon nitride, which is familiar as a deposited film. Real tetrahedra are deformable, and real films can contain broken bonds and hydrogen. To see how much relief the count requires, remove a fraction $p$ of the edge constraints:

$$
f(p)=3-\frac92(1-p)=0\quad\Longrightarrow\quad p=\frac13 .
$$

One third of the edge constraints would have to be lifted to balance the average count. Even then, some regions could remain overconstrained while others became floppy. A film need not reach this balance, since it can store strain instead.

For the implanted nitride considered here, 250 GPa is a rough value for dense material and 300 K represents implantation near room temperature. The 5 % misfit is an assumption about the damage, not a measured property. The assumption of independent misfits is doubtful because neighbouring edges belong to the same chemical unit. In the fully correlated case examined above, this changes the energy by a factor of 0.5 to 0.6. Chemical disorder, such as Si–Si or N–N bonds, lies outside the model, and its energy has not been estimated.

Germanium shows why $f$ should not be used to rank all materials. Each atom has four bonds shared between two atoms, hence two stretching constraints, and five independent angles. Per atom,

$$
f_{\mathrm{Ge}}=3-(2+5)=-4 .
$$

On the same per-atom basis silicon nitride has $-6/7$, or $-18/7$ if three angles at each nitrogen atom are also counted as rigid. By these numbers alone germanium should resist amorphization more strongly than silicon nitride. In fact it is readily amorphized by heavy-ion implantation near room temperature. The count gives a weak angular spring the same weight as a stiff bond, and it contains no recovery kinetics. Its use is therefore best confined to related networks, such as silica and silicon nitride, where the same tetrahedral unit is joined with different sharing numbers.

The main values used in this solution are collected in the numerical output.

## Numbers as computed

```
independent distances in one tetrahedron: 6
independent angles at a fourfold centre: 5
freedom per O, silica: 0.0
freedom per N, silicon nitride: -1.5
freedom per O if the oxygen angle were rigid: -1.0
freedom per atom, germanium, bonds and angles: -4.0
silica: vertices 128, tetrahedra 64, edges 384
silica: corner exchanges 10
silica: mean crystal edge 0.260 nm
silica crystal: Z = 48, S = 48
silica rewired: Z = 3, S = 3
silica: squared misfit left per vertex / sigma^2 = 0.024
silica: same, finite-cell prediction = 0.023
silica rewired, equal edges wanted: rms strain 0.000 %
nitride: vertices 128, tetrahedra 96, edges 576
nitride: corner exchanges 16
nitride: mean crystal edge 0.283 nm
nitride crystal: Z = 3, S = 195
nitride rewired: Z = 3, S = 195
nitride: squared misfit left per vertex / sigma^2 = 1.518
nitride: same, finite-cell prediction = 1.523
nitride rewired, equal edges wanted: rms strain 8.178 %
nitride crystal, equal edges wanted: rms strain 0.000 %
nitride: fraction of misfit energy left, bulk: 0.333
nitride lattice parameters (rough): a = 0.76 nm, c = 0.29 nm
nitride bulk modulus (rough input): 250 GPa
effective edge stiffness: 726 eV/nm^2
bulk modulus recovered by relaxation: 250.0 GPa
chosen rms edge misfit: 0.015 nm
frustration energy: 0.123 eV per N
frustration energy: 0.070 eV per atom
temperature: 300 K
thermal energy kT: 0.0259 eV
thermal rms length of one isolated edge: 0.0060 nm
nonlinear / linear energy, one misfit sample: 1.046
unequal / equal stiffness energy (spread 0.5 to 1.5): 0.948
tetrahedron-wise / independent misfit energy: 0.548
```
